# Electron-Addition Energies of a Metallic Nanocrystal in Silicon Dioxide: a numerical check

```python
"""Electron-addition spacing of a metal nanocrystal embedded in SiO2.

Result under test: an isolated metal sphere of radius R in an unbounded
dielectric eps_r has C = 4 pi eps0 eps_r R, addition energies
mu(N) = (N - 1/2) e^2/C, and hence a constant spacing e^2/C.
N is the number of excess electrons. Lengths are in nm, energies in eV.
Effects of electrodes, level gaps, heat, field and tunnelling are also sized.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import eval_legendre, spherical_jn

# Inputs: rough typical values for a metal-nanocrystal memory
diameter = 5.0
eps_r = 3.9
tunnel_oxide = 4.0
control_oxide = 10.0
temperature = 300.0
electron_density = 60.0
barrier = 3.5
mass_ratio = 0.4
breakdown_field = 10.0

R = diameter / 2
e = const.e
coulomb = e / (4 * np.pi * const.epsilon_0) * 1e9       # V nm per charge e
permittivity = eps_r * const.epsilon_0 * 1e-9 / e       # e / (V nm)
capacitance = 4 * np.pi * const.epsilon_0 * eps_r * R * 1e-9
spacing = e / capacitance                               # eV


# Direct Coulomb integral over a uniformly charged spherical surface
def shell_potential(z):
    integral = quad(lambda c: 1 / np.sqrt(R**2 + z**2 - 2 * R * z * c),
                    -1, 1)[0]
    return coulomb / (2 * eps_r) * integral


def shell_field(z):
    integral = quad(lambda c: (z - R * c)
                    / (R**2 + z**2 - 2 * R * z * c)**1.5, -1, 1)[0]
    return coulomb / (2 * eps_r) * integral


for fraction in (0.0, 0.6, 1.0):
    assert abs(shell_potential(fraction * R) / spacing - 1) < 1e-6
for fraction in (1.3, 2.0, 5.0):
    z = fraction * R
    assert abs(shell_field(z) / (coulomb / (eps_r * z**2)) - 1) < 1e-7


# Energy stored in the oxide, integrated over the field
def field_energy(number):
    def shell_energy(r):
        field = number * coulomb / (eps_r * r**2)
        return 0.5 * permittivity * field**2 * 4 * np.pi * r**2
    return quad(shell_energy, R, np.inf)[0]


energies = np.array([field_energy(n) for n in range(5)])
additions = np.diff(energies)
assert np.allclose(additions, (np.arange(1, 5) - 0.5) * spacing, rtol=1e-6)
assert np.allclose(np.diff(additions), spacing, rtol=1e-6)
assert abs(spacing - 0.15) < 0.005


# Sphere near grounded planes: multipoles fitted to a constant potential
def capacitance_ratio(d, plate_gap=None, lmax=10, cells=200):
    theta = np.linspace(0, np.pi, 61)
    rho, height = R * np.sin(theta), d + R * np.cos(theta)
    if plate_gap is None:
        shifts = [0.0]
    else:
        shifts = 2 * plate_gap * np.arange(-cells, cells + 1)
    matrix = np.zeros((theta.size, lmax + 1))
    for shift in shifts:
        for sign in (1, -1):
            z = sign * height + shift - d
            r = np.hypot(rho, z)
            for l in range(lmax + 1):
                matrix[:, l] += (sign * eval_legendre(l, z / r)
                                 * (R / r)**(l + 1))
    solution = np.linalg.lstsq(matrix, np.ones(theta.size), rcond=None)[0]
    assert np.max(np.abs(matrix @ solution - 1)) < 1e-5
    return solution[0]


d = tunnel_oxide + R
plate_gap = tunnel_oxide + diameter + control_oxide
one_plane = spacing / capacitance_ratio(d)
two_planes = spacing / capacitance_ratio(d, plate_gap)
one_plane_image = spacing * (1 - R / (2 * d))
m = np.arange(1, 2001)
image_sum = (np.sum(1 / (m * plate_gap)) - 1 / (2 * d)
             - np.sum(1 / (2 * m * plate_gap - 2 * d)
                      + 1 / (2 * m * plate_gap + 2 * d)))
two_planes_image = spacing * (1 + R * image_sum)
assert abs(one_plane_image / one_plane - 1) < 0.01
assert abs(two_planes_image / two_planes - 1) < 0.01
assert two_planes < one_plane < spacing
assert abs(capacitance_ratio(d, plate_gap, lmax=7) * two_planes
           / spacing - 1) < 1e-4
oxide_for_5_percent = R / (2 * 0.05) - R
assert abs(1 / capacitance_ratio(oxide_for_5_percent + R) - 0.95) < 1e-3

# Single-particle levels: free-electron mean and hard-wall sphere
kinetic = const.hbar**2 / (2 * const.m_e) / e * 1e18    # eV nm^2
electrons = int(round(electron_density * 4 * np.pi * R**3 / 3))
k_fermi = (3 * np.pi**2 * electron_density)**(1 / 3)
fermi_energy = kinetic * k_fermi**2
mean_gap = 4 * fermi_energy / (3 * electrons)
grid = np.arange(0.5, 40.0, 0.05)
levels = []
for l in range(40):
    values = spherical_jn(l, grid)
    for i in np.where(values[:-1] * values[1:] < 0)[0]:
        root = brentq(lambda x: spherical_jn(l, x), grid[i], grid[i + 1])
        levels.append((kinetic * (root / R)**2, 2 * (2 * l + 1)))
levels.sort()
level_energy = np.array([item[0] for item in levels])
degeneracy = np.array([item[1] for item in levels])
top = level_energy[np.searchsorted(np.cumsum(degeneracy), electrons)]
wide = np.abs(level_energy - top) < 1.5
counted_gap = 2 * 3.0 / degeneracy[wide].sum()
assert abs(counted_gap / mean_gap - 1) < 0.15   # shell and surface effects
near = level_energy[np.abs(level_energy - top) < 0.5]
shell_gaps = np.diff(near)

# Thermal blurring at the centre of a charge plateau
thermal = const.k * temperature / e
j = np.arange(-12, 13)
plateau = 1 / np.sum(np.exp(-j**2 * spacing / (2 * thermal)))
theta_sum = float(mp.jtheta(3, 0, mp.exp(-spacing / (2 * thermal))))
assert abs(plateau * theta_sum - 1) < 1e-10

# Surface field; 1 V/nm = 10 MV/cm
field_per_electron = 10 * coulomb / (eps_r * R**2)
assert abs(10 * shell_field(R * 1.001) / field_per_electron - 1) < 0.003
electrons_to_breakdown = breakdown_field / field_per_electron

# Zero-bias tunnelling through a rectangular barrier
kappa = np.sqrt(mass_ratio * barrier / kinetic)
tunnel_factor = np.exp(-2 * kappa * tunnel_oxide)
g = np.exp(-kappa * tunnel_oxide)
ik, q = 1j * k_fermi, kappa / mass_ratio
matching = np.array([[1, -1, -g, 0], [-ik, q, -q * g, 0],
                     [0, g, 1, -1], [0, -q * g, q, -ik]], complex)
amplitude = np.linalg.solve(matching, np.array([-1, -ik, 0, 0], complex))
transmission = abs(amplitude[3])**2
assert 0.1 < transmission / tunnel_factor < 10
speed = const.hbar * k_fermi * 1e9 / const.m_e
attempt_rate = speed / (2 * diameter * 1e-9)
escape_rate = attempt_rate * tunnel_factor
level_width = const.hbar * escape_rate / e

print(f"Nanocrystal diameter: {diameter:.1f} nm")
print(f"Nanocrystal radius: {R:.2f} nm")
print(f"Oxide relative permittivity: {eps_r:.1f} (no unit)")
print(f"e/(4 pi eps0): {coulomb:.4f} V nm")
print(f"Isolated capacitance: {capacitance * 1e18:.4f} aF")
for n, value in enumerate(additions, 1):
    print(f"Addition energy, electron {n}: {value:.4f} eV")
print(f"Addition spacing e^2/C: {spacing:.4f} eV")
print(f"Half spacing e^2/(2C): {spacing / 2:.4f} eV")
for size in (4.5, 5.5):
    print(f"Spacing for {size:.1f} nm diameter: "
          f"{coulomb / (eps_r * size / 2):.4f} eV")
print(f"Tunnel oxide: {tunnel_oxide:.1f} nm")
print(f"Control oxide: {control_oxide:.1f} nm")
print(f"Centre to channel plane: {d:.2f} nm")
print(f"Distance between planes: {plate_gap:.1f} nm")
print(f"Spacing, one plane, image estimate: {one_plane_image:.4f} eV")
print(f"Spacing, one plane, numerical: {one_plane:.4f} eV")
print(f"Spacing, two planes, image estimate: {two_planes_image:.4f} eV")
print(f"Spacing, two planes, numerical: {two_planes:.4f} eV")
print(f"Reduction by two planes: {100 * (1 - two_planes / spacing):.1f} %")
print(f"Oxide for 5% reduction by one plane: {oxide_for_5_percent:.1f} nm")
print(f"Conduction-electron density: {electron_density:.0f} nm^-3")
print(f"Conduction electrons in particle: {electrons:d}")
print(f"Free-electron Fermi energy: {fermi_energy:.2f} eV")
print(f"Mean level gap, formula: {1000 * mean_gap:.2f} meV")
print(f"Mean level gap, sphere count: {1000 * counted_gap:.2f} meV")
print(f"Mean gap between sphere shells: {1000 * shell_gaps.mean():.1f} meV")
print(f"Largest hard-wall shell gap within 0.5 eV of Fermi level: "
      f"{1000 * shell_gaps.max():.1f} meV")
print(f"Temperature: {temperature:.0f} K")
print(f"Thermal energy kT: {thermal:.4f} eV")
print(f"Isolated spacing / kT: {spacing / thermal:.2f} (no unit)")
print(f"Two-plane spacing / kT: {two_planes / thermal:.2f} (no unit)")
print(f"Plateau-centre probability, isolated: {plateau:.3f} (no unit)")
print(f"Surface field per electron: {field_per_electron:.3f} MV/cm")
print(f"Rough breakdown field: {breakdown_field:.0f} MV/cm")
print(f"Electrons to reach that field: {electrons_to_breakdown:.1f}")
print(f"Tunnel barrier: {barrier:.1f} eV")
print(f"Oxide tunnelling mass: {mass_ratio:.1f} electron masses")
print(f"Decay constant kappa: {kappa:.2f} nm^-1")
print(f"Tunnelling factor: {tunnel_factor:.1e} (no unit)")
print(f"Matched-wave transmission: {transmission:.1e} (no unit)")
print(f"Attempt rate: {attempt_rate:.1e} s^-1")
print(f"Rough zero-bias lifetime, normal incidence: {1 / escape_rate:.1e} s")
print(f"Rough tunnelling level width, normal incidence: {level_width:.1e} eV")
print("verified")
```

Running it gives:

```
Nanocrystal diameter: 5.0 nm
Nanocrystal radius: 2.50 nm
Oxide relative permittivity: 3.9 (no unit)
e/(4 pi eps0): 1.4400 V nm
Isolated capacitance: 1.0848 aF
Addition energy, electron 1: 0.0738 eV
Addition energy, electron 2: 0.2215 eV
Addition energy, electron 3: 0.3692 eV
Addition energy, electron 4: 0.5169 eV
Addition spacing e^2/C: 0.1477 eV
Half spacing e^2/(2C): 0.0738 eV
Spacing for 4.5 nm diameter: 0.1641 eV
Spacing for 5.5 nm diameter: 0.1343 eV
Tunnel oxide: 4.0 nm
Control oxide: 10.0 nm
Centre to channel plane: 6.50 nm
Distance between planes: 19.0 nm
Spacing, one plane, image estimate: 0.1193 eV
Spacing, one plane, numerical: 0.1191 eV
Spacing, two planes, image estimate: 0.1162 eV
Spacing, two planes, numerical: 0.1161 eV
Reduction by two planes: 21.4 %
Oxide for 5% reduction by one plane: 22.5 nm
Conduction-electron density: 60 nm^-3
Conduction electrons in particle: 3927
Free-electron Fermi energy: 5.59 eV
Mean level gap, formula: 1.90 meV
Mean level gap, sphere count: 1.93 meV
Mean gap between sphere shells: 49.0 meV
Largest hard-wall shell gap within 0.5 eV of Fermi level: 173.7 meV
Temperature: 300 K
Thermal energy kT: 0.0259 eV
Isolated spacing / kT: 5.71 (no unit)
Two-plane spacing / kT: 4.49 (no unit)
Plateau-centre probability, isolated: 0.897 (no unit)
Surface field per electron: 0.591 MV/cm
Rough breakdown field: 10 MV/cm
Electrons to reach that field: 16.9
Tunnel barrier: 3.5 eV
Oxide tunnelling mass: 0.4 electron masses
Decay constant kappa: 6.06 nm^-1
Tunnelling factor: 8.7e-22 (no unit)
Matched-wave transmission: 3.3e-21 (no unit)
Attempt rate: 1.4e+14 s^-1
Rough zero-bias lifetime, normal incidence: 8.2e+06 s
Rough tunnelling level width, normal incidence: 8.0e-23 eV
verified
```
